# Finite-Temperature Sheet Density of a Parabolic Two-Dimensional Subband: a numerical check

```python
# Result under test: sheet density of one parabolic 2D subband,
#   n = N ln(1 + exp(eta)),  eta = (EF - E1)/kT,  N = D kT,
#   D = gs gv md / (2 pi hbar^2),  md = sqrt(mx my).
# E1: subband bottom (energy zero here), EF: Fermi level,
# gs, gv: spin and valley factors, mx, my: effective masses
# (MX, MY below are in units of the free-electron mass).
# Internal units: eV and nm. Reference: explicit sum over box states.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

MX, MY, GS, GV = 0.2, 0.8, 2, 2
KB = const.k / const.e                                  # eV/K
C = const.hbar**2 / (2 * const.m_e) / const.e * 1e18    # eV nm^2
PER_CM2 = 1e14                                          # nm^-2 to cm^-2
BOX = 400.0                                             # nm


def box_energies(side, cutoff):
    """Energies of all periodic-box states up to at least the cutoff."""
    step = 2 * np.pi / side
    nx = int(np.sqrt(cutoff * MX / C) / step) + 1
    ny = int(np.sqrt(cutoff * MY / C) / step) + 1
    kx = step * np.arange(-nx, nx + 1)
    ky = step * np.arange(-ny, ny + 1)
    return C * (kx[:, None]**2 / MX + ky[None, :]**2 / MY)


def box_density(fermi, temp, side=BOX):
    """Density from the definition: summed Fermi occupations / area."""
    kt = KB * temp
    energies = box_energies(side, max(fermi, 0.0) + 40 * kt)
    return GS * GV * expit((fermi - energies) / kt).sum() / side**2


md = np.sqrt(MX * MY)
dos = GS * GV * md / (4 * np.pi * C)                    # 1/(eV nm^2)


def log_density(fermi, temp):
    kt = KB * temp
    return dos * kt * np.log1p(np.exp(fermi / kt))


def fermi_from_density(n, temp):
    kt = KB * temp
    return kt * np.log(np.expm1(n / (dos * kt)))


print(f"masses mx, my, md = {MX}, {MY}, {md:.3f} free-electron masses")
print(f"spin factor {GS}, valley factor {GV}")
print(f"hbar^2/(2 m0) = {C:.6f} eV nm^2")
print(f"D = {dos * PER_CM2:.4e} per eV per cm^2")
for temp in (300, 77):
    kt = KB * temp
    print(f"T = {temp} K: kT = {kt*1e3:.3f} meV, "
          f"N = {dos*kt*PER_CM2:.4e} cm^-2")

# Constant density of states: count states inside the energy ellipse.
print("States per area below energy: counted (2000 nm box), D*energy")
for energy in (0.05, 0.10):
    side = 2000.0
    inside = np.count_nonzero(box_energies(side, energy) < energy)
    counted = GS * GV * inside / side**2
    assert abs(counted / (dos * energy) - 1) < 2e-3
    print(f"  {energy*1e3:.0f} meV: {counted*PER_CM2:.4e}, "
          f"{dos*energy*PER_CM2:.4e} cm^-2")

# Logarithm against quadrature and against the sum over states.
levels = (-0.10, -0.05, 0.0, 0.05, 0.10)
for temp in (300, 77):
    kt = KB * temp
    print(f"T = {temp} K: EF-E1 (meV), eta, n box sum, n formula (cm^-2)")
    for fermi in levels:
        eta = fermi / kt
        integral = quad(lambda u: expit(eta - u), 0, max(eta, 0) + 50,
                        epsabs=1e-16, epsrel=1e-10, limit=300)[0]
        assert abs(integral / np.log1p(np.exp(eta)) - 1) < 1e-8
        summed, formula = box_density(fermi, temp), log_density(fermi, temp)
        assert abs(summed / formula - 1) < 1e-8
        print(f"  {fermi*1e3:5.0f}, {eta:8.4f}, {summed*PER_CM2:.4e}, "
              f"{formula*PER_CM2:.4e}")

# Slope of the summed density against D times occupation of the bottom.
kt = KB * 300
print("300 K: EF-E1 (meV), f(E1), slope of box sum (per eV per cm^2)")
for fermi in levels:
    h = 1e-4
    slope = (box_density(fermi + h, 300) - box_density(fermi - h, 300)) / (2*h)
    bottom = expit(fermi / kt)
    assert abs(slope / (dos * bottom) - 1) < 1e-5   # step error below 3e-6
    print(f"  {fermi*1e3:5.0f}, {bottom:.5f}, {slope*PER_CM2:.4e}")

# Limits, tested on the summed density.
print("300 K: EF-E1 (meV), Boltzmann n (cm^-2), excess (%), exp(eta)/2 (%)")
for fermi in (-0.10, -0.05):
    x = np.exp(fermi / kt)
    summed = box_density(fermi, 300)
    assert x - x**2 / 2 < summed / (dos * kt) < x
    excess = dos * kt * x / summed - 1
    assert abs(excess / (x / 2) - 1) < x
    print(f"  {fermi*1e3:5.0f}, {dos*kt*x*PER_CM2:.4e}, "
          f"{excess*100:.3f}, {x*50:.3f}")
print("300 K: EF-E1 (meV), D(EF-E1), box sum minus it (cm^-2)")
for fermi in (0.05, 0.10):
    rest = box_density(fermi, 300) - dos * fermi
    assert abs(rest / (dos * kt * np.log1p(np.exp(-fermi / kt))) - 1) < 1e-6
    print(f"  {fermi*1e3:5.0f}, {dos*fermi*PER_CM2:.4e}, {rest*PER_CM2:.4e}")

# Fermi level at fixed density: root of the summed density.
target = 5e12 / PER_CM2
print(f"Fixed n = {target*PER_CM2:.1e} cm^-2: T (K), n/N, EF-E1 (meV)")
print(f"  zero-temperature value n/D = {target/dos*1e3:.3f} meV")
previous = target / dos
for temp in (77, 150, 300):
    root = brentq(lambda e: box_density(e, temp) - target, -0.1, 0.1,
                  xtol=1e-12)
    assert abs(root - fermi_from_density(target, temp)) < 1e-8
    assert root < previous
    previous = root
    print(f"  {temp}, {target/(dos*KB*temp):.4f}, {root*1e3:.3f}")
assert previous < 0      # at 300 K the level lies below the subband bottom

# Error of the large-area assumption at one Fermi level. It varies with the
# level: at 77 K and 20 nm it reaches several percent at other levels.
print("Box sum / formula - 1 at EF-E1 = 50 meV: T (K), side (nm), value")
for temp in (300, 77):
    for side in (20.0, 100.0):
        error = box_density(0.05, temp, side) / log_density(0.05, temp) - 1
        print(f"  {temp}, {side:.0f}, {error:.1e}")

print("every check passed")
```

Output:

```
masses mx, my, md = 0.2, 0.8, 0.400 free-electron masses
spin factor 2, valley factor 2
hbar^2/(2 m0) = 0.038100 eV nm^2
D = 3.3419e+14 per eV per cm^2
T = 300 K: kT = 25.852 meV, N = 8.6394e+12 cm^-2
T = 77 K: kT = 6.635 meV, N = 2.2174e+12 cm^-2
States per area below energy: counted (2000 nm box), D*energy
  50 meV: 1.6710e+13, 1.6709e+13 cm^-2
  100 meV: 3.3418e+13, 3.3419e+13 cm^-2
T = 300 K: EF-E1 (meV), eta, n box sum, n formula (cm^-2)
   -100,  -3.8682, 1.7867e+11, 1.7867e+11
    -50,  -1.9341, 1.1665e+12, 1.1665e+12
      0,   0.0000, 5.9883e+12, 5.9883e+12
     50,   1.9341, 1.7876e+13, 1.7876e+13
    100,   3.8682, 3.3597e+13, 3.3597e+13
T = 77 K: EF-E1 (meV), eta, n box sum, n formula (cm^-2)
   -100, -15.0708, 6.3195e+05, 6.3195e+05
    -50,  -7.5354, 1.1835e+09, 1.1835e+09
      0,   0.0000, 1.5370e+12, 1.5370e+12
     50,   7.5354, 1.6710e+13, 1.6710e+13
    100,  15.0708, 3.3419e+13, 3.3419e+13
300 K: EF-E1 (meV), f(E1), slope of box sum (per eV per cm^2)
   -100, 0.02047, 6.8404e+12
    -50, 0.12630, 4.2207e+13
      0, 0.50000, 1.6709e+14
     50, 0.87370, 2.9198e+14
    100, 0.97953, 3.2734e+14
300 K: EF-E1 (meV), Boltzmann n (cm^-2), excess (%), exp(eta)/2 (%)
   -100, 1.8053e+11, 1.041, 1.045
    -50, 1.2489e+12, 7.065, 7.228
300 K: EF-E1 (meV), D(EF-E1), box sum minus it (cm^-2)
     50, 1.6709e+13, 1.1665e+12
    100, 3.3419e+13, 1.7867e+11
Fixed n = 5.0e+12 cm^-2: T (K), n/N, EF-E1 (meV)
  zero-temperature value n/D = 14.962 meV
  77, 2.2549, 14.227
  150, 1.1575, 10.085
  300, 0.5787, -6.298
Box sum / formula - 1 at EF-E1 = 50 meV: T (K), side (nm), value
  300, 20, -1.2e-03
  300, 100, -6.7e-16
  77, 20, -3.6e-03
  77, 100, 4.7e-06
every check passed
```
